# Why Hund coupling has two faces at two electrons in three orbitals

**Question.** Three degenerate orbitals hold two electrons per site. Hund coupling $J$ can push the Mott transition of this model to larger $U$ and at the same time lower the quasiparticle weight $Z$ of the metal. How can one coupling do both, under what conditions does each statement hold, and how large are the effects?

**The atom.** The six flavours $a$ are orbital-spin pairs. With inter-orbital repulsion $U'=U-2J$, the density-density (Ising) part of the Kanamori interaction, $H=\sum_{a<b}V_{ab}n_an_b$, charges $U$ for a pair in one orbital, $U-2J$ for an antiparallel pair in different orbitals and $U-3J$ for a parallel pair. Taking the smallest value $\Delta=U-3J$ out of each of the $N(N-1)/2$ pairs gives

$$H=\Delta\,\frac{N(N-1)}{2}+J\,m,\qquad m=3\mathcal D+A,$$

where $\mathcal D$ counts doubly occupied orbitals and $A$ antiparallel inter-orbital pairs. For $N\le3$ a fully polarised configuration exists with $m=0$, so $E_1=0$, $E_2=\Delta$, $E_3=3\Delta$, and the charge gap at $N=2$ is

$$E_3+E_1-2E_2=U-3J .$$

At $N=3$ the fourth electron must share an orbital: $E_4=6\Delta+5J$ ($\mathcal D=1$, $A=2$), and the gap is $6\Delta+5J+\Delta-6\Delta=U+2J$. The second term of $H$ splits the 15 two-electron configurations into 6 parallel ones ($m=0$), 6 antiparallel ones ($m=1$) and 3 doubly occupied ones ($m=3$). So at fixed $U$, $J$ acts twice at $N=2$. It shrinks the gap, which helps the metal, and it removes low-lying configurations through which an electron can hop, which hurts it. At $N=3$ the gap grows with $J$, so gap and multiplet splitting both favour the insulator; in the metal a small $J$ still raises $Z$ at first order, by the permutation argument given below, which holds at any filling.

**Slave spins.** The band is semicircular, $\rho(\epsilon)=(2/\pi)\sqrt{1-\epsilon^2}$ with half-width $D=1$; the temperature is zero, and the state is paramagnetic and orbitally symmetric, so each flavour has filling $n=1/3$. Each electron operator is written $d_a=f_aO_a$, with a fermion $f_a$ and a spin-½ whose up state means "flavour $a$ occupied", $n_a=S^z_a+\tfrac12$, and $O_a=S^-_a+cS^+_a$. The interaction acts on the spins. In mean field the state is a product of a fermion sea and one spin state per site, the constraint $f^\dagger_af_a=n_a$ holds on average, and every hopping amplitude is multiplied by $\langle O^\dagger\rangle\langle O\rangle=z^2$. The coherent Green function is $z^2/(\omega-z^2\epsilon)$ up to a shift of the chemical potential, so $Z=z^2$ and $m^*/m=1/Z$.

For a real spin state $\langle S^\pm\rangle=\langle\sigma^x\rangle/2$, so $z=(1+c)\langle\sigma^x\rangle/2$. A free spin with amplitudes $(\sqrt n,\sqrt{1-n})$ has $\langle\sigma^x\rangle=2s$, $s^2=n(1-n)=2/9$, and $z=1$ at $U=J=0$ requires $1+c=1/s$. With $X=\sum_a\sigma^x_a$ over six equivalent flavours, $z=\langle X\rangle/(12s)$. The free band energy per flavour is $e_0=\int_{-1}^{\mu}\epsilon\rho\,d\epsilon=-\frac{2}{3\pi}(1-\mu^2)^{3/2}$, since $\frac{d}{d\epsilon}(1-\epsilon^2)^{3/2}=-3\epsilon\sqrt{1-\epsilon^2}$; filling $1/3$ gives $\mu=-0.2649\,D$ and $|e_0|=0.1903\,D$. The energy per site is

$$E=\langle H\rangle-6|e_0|z^2=\langle H\rangle-a\langle X\rangle^2,\qquad a=\frac{|e_0|}{24s^2}=\frac{3|e_0|}{16}=0.03567\,D,$$

to be minimised at $\langle N\rangle=2$. This has the form of the Gutzwiller (Kotliar-Ruckenstein) functional. The identity $-a\langle X\rangle^2=\min_h[h^2/4a-h\langle X\rangle]$, reached at $h=2a\langle X\rangle$, turns the problem into finding the ground state of

$$H_s=H+\lambda(N-2)-hX,\qquad h=2a\langle X\rangle,$$

with $\lambda$ fixed by $\langle N\rangle=2$. For $h>0$ the off-diagonal elements are non-positive and connect all 64 configurations, so by the Perron-Frobenius theorem the ground state is unique and positive, hence symmetric under orbital permutations and a global spin flip. The solution $h=0$, $Z=0$, $E=E_2$ is the Mott insulator. The method has no Hubbard bands, no lifetimes and, as restricted here, no order.

**The gap face: linear instability of the insulator.** At small $h$ the ground energy is $E_2-Fh^2$ by second-order perturbation theory; odd orders vanish because $X$ changes $N$ by one. Removing an electron costs $x=E_1-E_2-\lambda=-\Delta-\lambda$ and adding a parallel one costs $y=E_3-E_2+\lambda=2\Delta+\lambda$, so $x+y=\Delta$. By the Hellmann-Feynman theorem $\langle X\rangle=2Fh$ and $\langle N-2\rangle=-h^2\partial F/\partial\lambda$, so the constraint is $\partial F/\partial x=0$. The interaction energy is $\varepsilon=\langle H\rangle-E_2=-Fh^2+h\langle X\rangle=Fh^2=\langle X\rangle^2/4F$. The insulator is unstable when $a\langle X\rangle^2>\varepsilon$, and the threshold $U_{c1}$ is $4aF=1$:

$$\tfrac34|e_0|\,F=1 .$$

For $J>0$ and $h\to0$ the ground manifold is $m=0$. The up-up and down-down sectors differ by four flips and share no intermediate state, so it suffices to take $|0\rangle=\frac1{\sqrt3}\sum_{p<q}|p\uparrow q\uparrow\rangle$ over orbital pairs, the positive combination. The components of $X|0\rangle$ are as follows. Each of the three states $|p\uparrow\rangle$ is reached from two configurations, amplitude $2/\sqrt3$, total weight $w_-=4$. The state $|\uparrow\uparrow\uparrow\rangle$ is reached from three, amplitude $\sqrt3$, weight 3, cost $y$. A down electron in the empty orbital ($A=2$) gives three states of amplitude $1/\sqrt3$, weight 1, cost $y+2J$. A down electron in an occupied orbital ($\mathcal D=1$, $A=1$) gives six such states, weight 2, cost $y+4J$. Hence

$$F(\Delta,J)=\min_x\Big[\frac4x+\frac3{y}+\frac1{y+2J}+\frac2{y+4J}\Big],\quad y=\Delta-x,$$

a minimum because each term is convex in $x$. The condition fixes the critical gap $\Delta=W(J)$, so $U_{c1}=3J+W(J)$.

For two channels, $w_-/x+w_+/(\Delta-x)$ is stationary at $w_-/x^2=w_+/y^2$, that is $x=\Delta\sqrt{w_-}/(\sqrt{w_-}+\sqrt{w_+})$, where it equals $(\sqrt{w_-}+\sqrt{w_+})^2/\Delta$. With $\tfrac34|e_0|=0.1427\,D$, the limit $J\ll\Delta$ has $w_+=6$ and $W(0^+)=0.1427(2+\sqrt6)^2=2.825\,D$, and the limit $J\gg\Delta$ has $w_+=3$ and $W(\infty)=0.1427(2+\sqrt3)^2=1.988\,D$.

For the slope, $F$ is constant along $U_{c1}(J)$ and stationary in $x$, so $x$ may be held fixed. With $w_k=3,1,2$ at $k=0,2,4$ and $q_k=w_k/(y+kJ)^2$, one has $\partial_\Delta F=-\sum q_k$ and $\partial_JF=-\sum kq_k$. Then $dW/dJ=-\langle k\rangle$ with $\langle k\rangle=\sum kq_k/\sum q_k$, and

$$\frac{dU_{c1}}{dJ}=3-\langle k\rangle .$$

At $J\to0^+$, $\langle k\rangle=(0+2+8)/6=5/3$. The factor $(y+kJ)^{-2}$ decreases with $k$ and so cannot raise the mean, and it sends the mean to zero at large $J$. The slope therefore lies between $4/3$ and 3: for $J>0$, $U_{c1}$ rises with $J$. The 3 is the gap face, and $-\langle k\rangle$ is the multiplet face acting on the three-electron states.

**The multiplet face: what is quenched.** At $J=0$ the positive combination runs over all 15 configurations. Each of the 6 one-electron states is reached from 5 of them, $w_-=6\cdot25/15=10$; each of the 20 three-electron states from 3, $w_+=20\cdot9/15=12$. So

$$U_c(0)=0.1427\,(\sqrt{10}+\sqrt{12})^2=6.266\,D,$$

more than twice $W(0^+)$. Each weight counts two-flip paths that start at one configuration and end in the ground manifold. Returning to the start gives 2 paths through $N=1$ and 4 through $N=3$. Moving one electron to another flavour gives one path of each kind, so $w_-=2+\nu$ and $w_+=4+\nu$, where $\nu$ is the number of degenerate configurations one move away. At $J=0$, $\nu=2\times4=8$. From $|p\uparrow q\uparrow\rangle$ at $J>0$ the two moves into the empty orbital with spin up survive, $\nu=2$. The six lost moves all end in a down flavour: four give an antiparallel pair (cost $J$) and two a double occupancy (cost $3J$).

To call this a quenching of orbital fluctuations would be loose. What is quenched is the fluctuation among spin-orbital configurations of different $m$; the empty orbital still wanders, and the two surviving moves are purely orbital. The orbital variance $Q=\langle\sum_p(n_p-N/3)^2\rangle$ measures this. Since $n_p^2=n_p+2n_{p\uparrow}n_{p\downarrow}$, $Q=\langle N+2\mathcal D-N^2/3\rangle$. In the insulator $\langle\mathcal D\rangle=3/15$ at $J=0$ and 0 at $J>0$, so $Q$ falls from $16/15$ to $2/3$, not to zero.

**The true transition.** The jump from $6.266\,D$ to $2.825\,D$ cannot be the true $U_c$. At any $U<U_c(0)$ the $J=0$ metal lies a finite energy below $E_2$, and used as a trial state it stays below for small enough $J$. The metal wins when some $h$ has $\varepsilon(h)<a\langle X\rangle^2$, so $U_c$ solves $a=\min_h\varepsilon/\langle X\rangle^2$. Write the constrained ground energy as $E_2-Fh^2+Gh^4$; the $O(h^2)$ shift of $\lambda$ enters at $h^6$ because $F$ is stationary. Then $\langle X\rangle=2Fh-4Gh^3$, $\varepsilon=Fh^2-3Gh^4$, and

$$\frac{\varepsilon}{\langle X\rangle^2}=\frac1{4F}\Big(1-\frac{3G}{F}h^2\Big)\Big(1+\frac{4G}{F}h^2\Big)+\dots=\frac1{4F}\Big(1+\frac GFh^2\Big)+\dots$$

If $G<0$ the minimum lies at finite $h$, the transition is first order and $U_c>U_{c1}$. Fourth-order theory gives $G$ as a positive normalisation term, $F$ times the sum of weights over squared costs, minus $|M_\alpha|^2/[E_\alpha-E_2+\lambda(N_\alpha-2)]$ for each state $\alpha$ outside the ground manifold, with $N_\alpha$ electrons, reached by two flips with amplitude $M_\alpha$. At this order the up-up and down-down sectors couple, so the starting state is the positive combination of all six $m=0$ configurations, each with amplitude $1/\sqrt6$. Each of them has four lost moves into the six antiparallel configurations, so the symmetric antiparallel state has $M\to\frac{6\cdot4}{\sqrt{6\cdot6}}(1/x+1/y)=4/x+4/y$ at small $J$, over the denominator $J$, and $G\to-\infty$ as $J\to0^+$. The lost moves return once the admixture $Mh^2/J\approx16h^2/(\Delta J)$ is of order one, which happens while $h^2/\Delta$ is still well below $J$. Numerically $G$ changes sign at $J/U=0.163$. A positive $G$ does not by itself exclude a deeper minimum at finite $h$; the minimisation finds none at $J/U=0.20$, 0.25 and 0.30. Since $H_s$ is homogeneous in $(U,J,h,\lambda)$, the minimal ratio is $U\,r(J/U)$, and $U_c=a/r$:

| $J/U$ | $U_c/D$ | $U_{c1}/D$ | jump of $Z$ |
|---|---|---|---|
| 0.01 | 4.99 | 2.87 | 0.27 |
| 0.05 | 4.14 | 3.08 | 0.38 |
| 0.10 | 3.92 | 3.49 | 0.32 |
| 0.15 | 4.23 | 4.20 | 0.10 |
| 0.20 | 5.50 | 5.50 | 0 |
| 0.25 | 8.44 | 8.44 | 0 |

So $U_c$ first falls, by $1.28\,D$ already at $J=0.05\,D$, reaches $3.92\,D$ near $J/U=0.10$, and then rises. On the continuous branch $3J+W=U_c(0)$ with $1.988<W/D<2.825$ brackets the crossing between $J=(6.266-2.825)/3=1.15\,D$ and $(6.266-1.988)/3=1.43\,D$; the computed crossing is $J=1.37\,D$, $J/U=0.218$. Above that ratio $J$ raises $U_c$ relative to $J=0$; at the smaller ratios tabulated it lowers it. At fixed ratio $U_{c1}=W/(1-3J/U)$ diverges as $J/U\to1/3$, because $W$ is bounded below.

**When $J$ lowers $Z$: small $J$.** A second splitting suits small $J$. The mean of $V_{ab}$ over the 15 pairs is $[3U+6(U-2J)+6(U-3J)]/15=U-2J$, so

$$H=(U-2J)\frac{N(N-1)}2+J\,T,\qquad T=\sum_{a<b}t_{ab}n_an_b,$$

with $t=2,0,-1$ for the 3, 6 and 6 pairs, summing to zero. At $J=0$ the functional is invariant under all permutations of the six flavours, so $T$ and any permuted $T$ change $Z$ equally. In the metal, where the minimum is smooth, the first-order change is linear in the perturbation and so equals the response to the permutation average of $T$, which vanishes. What remains is the shift of $U$:

$$\frac{\partial Z}{\partial J}\Big|_{J=0}=-2\,\frac{\partial Z}{\partial U}.$$

At first order $J$ raises $Z$ wherever $Z$ falls with $U$. At $U=4D$, finite differences give $\partial Z/\partial U=-0.1714/D$ and $\partial Z/\partial J=0.3429/D$. The multiplet face starts at order $J^2$: at fixed $U-2J=4D$ the change is $-4.79\,J^2/D^2$ (a one-sided step of $J=0.002\,D$ gives $-4.76$, because it includes a cubic term of about $+15\,J^3/D^3$).

At weak coupling the sign of that term can be derived. At $U=J=0$ each spin sits in a field of gap $\omega$ with $x$ component $h=(\omega/2)\langle\sigma^x\rangle=\omega s$, and $h=2a\cdot12s=|e_0|/s$, so $\omega=|e_0|/s^2$. Put $n_a=n+\delta_a$. Acting on the ground state, $\delta_a$ gives $s$ times the excited state, being orthogonal to the ground state with squared norm $n(1-n)$. The terms of $H$ linear in $\delta$ are proportional to $N-2$, because $\sum_bV_{ab}$ is the same for every $a$, and a shift of $\lambda$ cancels them. The terms $V_{ab}\delta_a\delta_b$ excite pairs with amplitude $-V_{ab}s^2/2\omega$, so spin $a$ is excited with probability $p=\sum_bV_{ab}^2s^4/4\omega^2$ and its Bloch vector shrinks to $1-2p$. The constraint holds $\langle\sigma^z\rangle=2n-1$, with $1-(2n-1)^2=4s^2$, so $\langle\sigma^x\rangle^2=4s^2-4p$ and $Z=1-p/s^2$:

$$1-Z=\frac{s^6}{4e_0^2}\big[U^2+2(U-2J)^2+2(U-3J)^2\big].$$

The bracket equals $5U^2-20UJ+26J^2=5(U-2J)^2+6J^2$, which shows both faces: the reduced mean repulsion and the $J^2$ loss. Its $J$ derivative at fixed $U$, $-20U+52J$, is negative for $J/U<5/13$, so at this order $J$ raises $Z$ for every $J/U\le1/3$. At fixed gap the bracket is $(\Delta+3J)^2+2(\Delta+J)^2+2\Delta^2$, which grows with $J$. The coefficient of $U^2$ is $0.3789/D^2$ at $J=0$ and $0.3789\times1.625/5=0.123/D^2$ at $J=U/4$. The expansion needs $U\ll\omega=0.86\,D$.

**When $J$ lowers $Z$: large $J$.** Let $J\to\infty$ at $\Delta=0$. The $m=0$ states remain, all at zero energy, and the problem is to maximise $\langle X\rangle$ at $\langle N\rangle=2$. The symmetric states for $N=0,1,2,3$ contain $d=1,6,6,2$ configurations, and the element of $X$ between two of them is the number of linked pairs over $\sqrt{dd'}$: $6/\sqrt6=\sqrt6$, $12/6=2$, $6/\sqrt{12}=\sqrt3$. The optimum has probabilities $0.052,\ 0.215,\ 0.413,\ 0.320$, so

$$\langle X\rangle=2\,(0.259+0.596+0.630)=2.970,\qquad Z_H=\Big(\frac{2.970}{12\times0.4714}\Big)^2=0.276 .$$

The valence fluctuates widely and there is no charge gap, yet the mass is enhanced by more than 3.6. $Z_H$ does not depend on the band, and as the maximum over the chain it bounds $Z$ from above for any $\Delta\ge0$ at $J\to\infty$; at finite $J$, $Z$ can exceed it. This is the multiplet face alone. At a large ratio $J/U$, $Z(U)$ is pressed down by it at moderate $U$ while the gap face keeps $Z$ from vanishing until $U_c=W/(1-3J/U)$.

**Worked example: $J=U/4$ against $J=0$.** These are round model parameters. Here $\Delta=J$, the condition on $F$ gives $W=2.109\,D$, and $U_c=4\times2.109=8.44\,D$ against $6.27\,D$; the slope there is 2.95, close to the pure gap value.

| $U/D$ | $Z(J=0)$ | $Z(J=U/4)$ |
|---|---|---|
| 1 | 0.892 | 0.916 |
| 4 | 0.468 | 0.372 |
| 7 | 0 | 0.119 |

The curves cross at $U=1.43\,D$ and $5.01\,D$, and $J$ lowers $Z$ between them. At $U=D$ the order of the two values agrees with the weak-coupling formula, but the formula itself ($1-Z=0.379$ against $0.108$ at $J=0$) has failed, as expected for $U>\omega$.

At $U=4D$, $J=D$ the self-consistent solution has $\langle X\rangle=3.449$, so $h=2\times0.03567\times3.449=0.2461\,D$, $z=3.449/5.657=0.6097$, $Z=0.372$ and $m^*/m=2.69$. At $J=0$, $\langle X\rangle=3.870$ and $m^*/m=2.14$. The heavier metal has the larger valence fluctuation: the probability of $N=2$ drops from 0.797 to 0.632. Meanwhile the weight of $m=0$ configurations rises from 0.431 to 0.947, $\langle\mathcal D\rangle$ falls from 0.221 to 0.010, $\langle S_z^2\rangle$ rises from 0.39 to 1.03, and $Q$ falls from 1.04 to 0.56. That $Q$ lies below $2/3$ follows from $Q=N+2\mathcal D-N^2/3$, which is zero for the singly occupied three-electron states.

The local balance is $dZ/dJ|_U=-3\,\partial_\Delta Z+\partial_JZ|_\Delta=(0.463-0.252)/D=+0.211/D$. The two faces have opposite signs, and here the gap face is the larger: $Z$ lies below its $J=0$ value but is rising with $J$. The scan at $U=4D$ shows how. $Z$ goes from 0.468 to 0.475 at $J=0.05\,D$, falls to 0.428 at $0.2\,D$, is zero at $0.3$, $0.4$ and $0.5\,D$, where $U_c$ has dipped below $4D$, and returns as 0.254 at $0.6\,D$ and 0.401 at $1.2\,D$. The insulator is thus entered and left again as $J$ grows. The estimate $0.468+0.343J-4.79J^2$ (with $J$ in units of $D$) gives 0.473 against 0.475 at $J=0.05\,D$ but 0.454 against 0.469 at $0.1\,D$, so it holds for a few hundredths of $D$. It omits the curvature of $Z(U)$, which contributes only $-0.0006$ at $J=0.1\,D$; the difference comes from orders beyond $J^2$.

**Is it an artefact of the Ising form?** With spin-flip and pair-hopping terms, $m=\tfrac52N-2S(S+1)-\tfrac12L(L+1)$: $m=0,2,5$ for ${}^3P,{}^1D,{}^1S$ and $0,3,5$ for ${}^4S,{}^2D,{}^2P$. The gap is again $U-3J$, and the degeneracy falls to 9. These terms carry fermion signs that the spins lack, so the check uses rotationally invariant slave bosons, with one amplitude per multiplet $\Gamma$. The equations above keep their form with $X_{\Gamma'\Gamma}=\sum_a{\rm Tr}(P_{\Gamma'}c^\dagger_aP_\Gamma c_a)/\sqrt{d_\Gamma d_{\Gamma'}}$, which is the link count when the projectors $P$ are on configurations. From ${}^3P$ to $N=1$ the trace is $2\times9$, so $w_-=18^2/54=6$. For a three-electron multiplet the trace is $3d\,f$, with $f$ the probability that the pair left behind is a triplet. From $S(S+1)=\tfrac94+2\sum_{i<j}\langle\mathbf s_i\cdot\mathbf s_j\rangle$ and the pair average $f/4-3(1-f)/4$, $f=1$ for $S=\tfrac32$ and $f=\tfrac12$ for $S=\tfrac12$. The traces are 12, 15 and 9, and $w_k=144/36,\ 225/90,\ 81/54=4,\ \tfrac52,\ \tfrac32$ at $k=0,3,5$. Then $W(0^+)=0.1427(\sqrt6+\sqrt8)^2=3.975\,D$, $W(\infty)=2.825\,D$, and the initial slope is $3-15/8=1.125$. The computed $U_c$ has its minimum $4.47\,D$ near $J/U=0.05$ and passes $U_c(0)$ at $J/U=0.164$; the chain $\sqrt6,\sqrt6,2$ gives $Z_H=0.369$. Both faces persist. At strong coupling the multiplet face is weaker, because more low-lying states survive: $W$ and $Z_H$ are larger than in the Ising form. At weak coupling the order is reversed: numerically the bracket becomes $5(U-2J)^2+10J^2$ in place of $5(U-2J)^2+6J^2$, and at $U=D$, $J=U/4$, $Z=0.899$ lies below the Ising value 0.916. At $U=4D$, $J=D$, $Z=0.456$ is barely below 0.468; at $U=5D$, $J=0.75\,D$, it is 0.177 against 0.282.

The gaps and weights were tested against diagonalisation and explicit matrices in the 64-state Fock space, the self-consistent Ising solution against a direct constrained minimisation over all 64 amplitudes, and the formulas for $U_{c1}$, its slope at $J/U=1/4$, the weak-coupling coefficient, the first-order $J$ derivative and $Z_H$ against the numerical solution, whose output follows. All lattice numbers belong to the symmetric zero-temperature mean field; magnetic or orbital order, which it excludes by construction, can pre-empt the transitions found here.

## Computed values

```
n=0.3333 s=0.4714 mu=-0.2649 D |e0|=0.1903 D a=0.03567 D
Ising atom U=4 J=1 D: gap N=2 1.000 D, N=3 6.000 D, degeneracy 15->6
Kanamori atom U=4 J=1 D: gap N=2 1.000 D, N=3 6.000 D, degeneracy 15->9
Ising weights: w-=4.00; (k,w)= [(0, 3.0), (2, 1.0), (4, 2.0)]
Kanamori weights: w-=6.00; (k,w)= [(0, 4.0), (3, 2.5), (5, 1.5)]
J=0 weights w-=10.00 w+=12.00; moves 8, kept 2, lost with spin flip 6
Uc(J=0)=6.266 D = 32.93|e0|
Ising: W(0+)=2.825 D W(inf)=1.988 D slope(0+)=1.333
 J/U=0.01 Uc=4.988 J=0.050 Uc1=2.865 W1=2.779 D slope=1.450 Zjump=0.274
 J/U=0.03 Uc=4.412 J=0.132 Uc1=2.959 W1=2.693 D slope=1.677 Zjump=0.362
 J/U=0.05 Uc=4.142 J=0.207 Uc1=3.075 W1=2.614 D slope=1.891 Zjump=0.383
 J/U=0.10 Uc=3.924 J=0.392 Uc1=3.494 W1=2.445 D slope=2.341 Zjump=0.321
 J/U=0.15 Uc=4.231 J=0.635 Uc1=4.201 W1=2.310 D slope=2.652 Zjump=0.095
 J/U=0.20 Uc=5.501 J=1.100 Uc1=5.501 W1=2.200 D slope=2.844 Zjump=0.000
 J/U=0.25 Uc=8.437 J=2.109 Uc1=8.437 W1=2.109 D slope=2.948 Zjump=0.000
 J/U=0.30 Uc=20.325 J=6.097 Uc1=20.325 W1=2.032 D slope=2.993 Zjump=0.000
 min Uc=3.92 D near J/U=0.10; Uc=Uc(0) at J/U=0.218, J=1.37 D
Kanamori: W(0+)=3.975 D W(inf)=2.825 D slope(0+)=1.125
 J/U=0.01 Uc=5.056 J=0.051 Uc1=4.023 W1=3.903 D slope=1.272 Zjump=0.240
 J/U=0.03 Uc=4.599 J=0.138 Uc1=4.142 W1=3.769 D slope=1.555 Zjump=0.263
 J/U=0.05 Uc=4.470 J=0.223 Uc1=4.295 W1=3.651 D slope=1.815 Zjump=0.206
 J/U=0.10 Uc=4.867 J=0.487 Uc1=4.867 W1=3.407 D slope=2.336 Zjump=0.000
 J/U=0.15 Uc=5.860 J=0.879 Uc1=5.860 W1=3.223 D slope=2.671 Zjump=0.000
 J/U=0.20 Uc=7.701 J=1.540 Uc1=7.701 W1=3.080 D slope=2.860 Zjump=0.000
 J/U=0.25 Uc=11.871 J=2.968 Uc1=11.871 W1=2.968 D slope=2.956 Zjump=0.000
 J/U=0.30 Uc=28.767 J=8.630 Uc1=28.767 W1=2.877 D slope=2.994 Zjump=0.000
 min Uc=4.47 D near J/U=0.05; Uc=Uc(0) at J/U=0.164, J=1.03 D
Ising h^4 term changes sign at J/U=0.163
weak coupling J/U=0.00: (1-Z)/U^2=0.3789 D^-2 (numerical 0.3789)
weak coupling J/U=0.25: (1-Z)/U^2=0.1232 D^-2 (numerical 0.1232)
U=4 D J=0: dZ/dU=-0.1714 dZ/dJ=0.3429 1/D; at fixed U-2J dZ=-4.76 J^2/D^2
Ising Z_H=0.2757 <X>=2.970 p(N=0..3)= [0.052 0.215 0.413 0.32 ]
Kanamori Z_H=0.3693 <X>=3.438 p(N=0..3)= [0.043 0.221 0.431 0.306]
insulator orbital variance Q: J=0 1.0667, J>0 0.6667
U=1 D: Z(J=0)=0.8920 Z(J=U/4)=0.9155 Kanamori Z(U/4)=0.8986
U=4 D: Z(J=0)=0.4680 Z(J=U/4)=0.3717 Kanamori Z(U/4)=0.4556
U=7 D: Z(J=0)=0.0000 Z(J=U/4)=0.1192 Kanamori Z(U/4)=0.2834
Z(U/4)=Z(0) at U=1.43 D and U=5.01 D
U=4 J=0 D: h=0.2761 lam=-5.8525 E-E2=-0.1165 D <X>=3.870 1/Z=2.14
  <Dbl>=0.2209 <Sz^2>=0.3896 Q=1.0388 P(m=0)=0.431 P(N=2)=0.797
U=4 J=1 D: h=0.2461 lam=-1.7273 E-E2=-0.1363 D <X>=3.449 1/Z=2.69
  <Dbl>=0.0098 <Sz^2>=1.0258 Q=0.5554 P(m=0)=0.947 P(N=2)=0.632
U=4 J=1 D: gap face -3dZ/dDelta=0.4630, multiplet face dZ/dJ|Delta=-0.2524, net=0.2106 1/D
U=4 D, J/D: 0.00 0.05 0.10 0.20 0.30 0.40 0.50 0.60 0.80 1.00 1.20
        Z : 0.468 0.475 0.469 0.428 0.000 0.000 0.000 0.254 0.319 0.372 0.401
U=5 D: Z(J=0)=0.2817, Kanamori Z(J=0.75 D)=0.1771
```
